# The Zeldovich factor of a compact two-dimensional nucleus: verification in Python

```python
"""
Result under test: for a compact one-layer nucleus with constant edge energy,
    Z = sqrt( dmu / (4 pi kT n_star) ),
where Z is defined by (steady nucleation rate) = Z * f_star * c_star.
Symbols: n atoms in the nucleus, dmu driving force per atom,
G(n) = -n dmu + beta sqrt(n) formation work, n_star size at the maximum of G,
f attachment rate, c = exp(-G/kT) equilibrium density per site.
Energies in eV, lengths in nm, times in s.
Example: hexagonal islands on hcp Co(0001) with rough typical parameters.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import erf

# ---------- rough inputs ----------
temperature = 650.0
spacing = 0.25
edge_energy = 1.1
dmu = 0.13
hop_barrier = 0.15
attempt_rate = 1.0e13
terrace_width = 1000.0
kT = constants.k * temperature / constants.e
site_area = np.sqrt(3.0) / 2.0 * spacing**2


def zeldovich(drive, thermal, n_crit):
    return np.sqrt(drive / (4.0 * np.pi * thermal * n_crit))


def shape_factor(sides):
    """Perimeter over root area of a regular polygon, from its vertices."""
    angle = 2.0 * np.pi * np.arange(sides) / sides
    x, y = np.cos(angle), np.sin(angle)
    xn, yn = np.roll(x, -1), np.roll(y, -1)
    area = 0.5 * abs(np.sum(x * yn - xn * y))
    return np.sum(np.hypot(xn - x, yn - y)) / np.sqrt(area)


def numerical_top(work, upper):
    """Position, height and curvature of the maximum, without formulas."""
    res = minimize_scalar(lambda n: -work(n), bounds=(0.5, upper),
                          method="bounded", options={"xatol": 1e-8})
    top = res.x
    h = 0.01 * top
    curvature = (work(top + h) - 2.0 * work(top) + work(top - h)) / h**2
    return top, work(top), curvature


# ---------- curvature route, several shapes ----------
for sides in (4, 6, 200):
    b = shape_factor(sides) * edge_energy * np.sqrt(site_area)
    top, height, curv = numerical_top(lambda n: -n * dmu + b * np.sqrt(n), 200.0)
    z_num = np.sqrt(-curv / (2.0 * np.pi * kT))
    assert abs(top / (b / (2.0 * dmu))**2 - 1.0) < 1e-4
    assert abs(height / (top * dmu) - 1.0) < 1e-4
    assert abs(z_num / zeldovich(dmu, kT, top) - 1.0) < 1e-3

# ---------- other edge exponents: the factor 4 pi belongs to p = 1/2 ----------
pi_factor = {}
for p in (0.5, 2.0 / 3.0):
    top, height, curv = numerical_top(lambda n: -n * dmu + 0.9 * n**p, 2000.0)
    z_num = np.sqrt(-curv / (2.0 * np.pi * kT))
    z_law = np.sqrt((1.0 - p) * dmu / (2.0 * np.pi * kT * top))
    assert abs(z_num / z_law - 1.0) < 1e-3
    pi_factor[p] = dmu / (np.pi * kT * top * z_num**2)

# ---------- example values ----------
beta = shape_factor(6) * edge_energy * np.sqrt(site_area)
n_star = (beta / (2.0 * dmu))**2
g_star = n_star * dmu
z_formula = zeldovich(dmu, kT, n_star)
half_width = np.sqrt(4.0 * kT * n_star / dmu)
assert abs(half_width * z_formula * np.sqrt(np.pi) - 1.0) < 1e-12


def steady_state(g, f):
    """Solve the master equation for sizes 1..N.
    g = G/kT, f = attachment rates; size 1 is held at equilibrium, size N at 0.
    Returns the flux and the ratio of steady to equilibrium density."""
    size = len(g)
    detach = np.zeros(size)
    detach[1:] = f[:-1] * np.exp(np.diff(g))
    bands = np.zeros((3, size - 2))
    bands[0, 1:] = -detach[2:-1]
    bands[1] = f[1:-1] + detach[1:-1]
    bands[2, :-1] = -f[1:-2]
    source = np.zeros(size - 2)
    source[0] = f[0] * np.exp(-g[0])
    inner = solve_banded((1, 1), bands, source)
    density = np.concatenate(([np.exp(-g[0])], inner, [0.0]))
    return f[-2] * inner[-1], density * np.exp(g)


n = np.arange(1, 151, dtype=float)
g_cont = (-n * dmu + beta * np.sqrt(n)) / kT
z_kinetic = {}
for q in (0.0, 0.5, 1.0):
    flux, ratio = steady_state(g_cont, n**q)
    z_kinetic[q] = flux / (n_star**q * np.exp(-g_star / kT))
    if q == 0.5:
        flux_cont = flux
        half_value = np.interp(n_star + 0.5, n, ratio)
assert abs(z_kinetic[0.5] / z_formula - 1.0) < 1e-6
assert abs(z_kinetic[0.0] / z_formula - 1.0) < 1e-6
assert abs(z_formula / z_kinetic[1.0] - 1.0 - kT / (2.0 * g_star)) < 2e-3
assert abs(half_value - 0.5) < 2e-3

# ---------- weak barrier: lower limit matters (energies in kT) ----------
weak_drive, weak_n = 0.5, 4.0
weak_beta = 2.0 * weak_drive * np.sqrt(weak_n)
weak_top = weak_drive * weak_n


def resistance(m):
    return np.exp(-m * weak_drive + weak_beta * np.sqrt(m) - weak_top) / np.sqrt(m)


integral = quad(resistance, 0.5, 400.0, limit=300, points=[4.0, 30.0])[0]
full = 1.0 / (zeldovich(weak_drive, 1.0, weak_n) * np.sqrt(weak_n))
cut = 0.5 * (1.0 + erf((np.sqrt(weak_n) - np.sqrt(0.5)) * np.sqrt(weak_drive)))
assert abs(integral / (full * cut) - 1.0) < 1e-6
m = np.arange(1, 301, dtype=float)
weak_flux, _ = steady_state(-m * weak_drive + weak_beta * np.sqrt(m), np.sqrt(m))
weak_ratio = (weak_flux / (np.sqrt(weak_n) * np.exp(-weak_top))
              / zeldovich(weak_drive, 1.0, weak_n))
assert weak_ratio > 1.05

# ---------- rate and deposition regime ----------
# The adatom coverage theta follows from the bond energy. The smooth-edge G(1) would
# give 4.2e-7, about ten times less, but this hardly affects the flux sum.
# The rate holds at the terrace centre, without adatom depletion around the island.
# Averaged over the terrace, the nuclei per um^2 per layer time fall to about 0.56,
# and to about 0.03 when diffusion limits the exchange with the island.
bond = edge_energy * spacing
theta_eq = np.exp(-3.0 * bond / kT)
theta = theta_eq * np.exp(dmu / kT)
hop_rate = attempt_rate * np.exp(-hop_barrier / kT)
edge_sites = shape_factor(6) * np.sqrt(n_star * site_area) / spacing
f_star = edge_sites * theta * hop_rate / 3.0
rate_site = z_formula * f_star * np.exp(-g_star / kT)
rate_um2 = rate_site / site_area * 1.0e6
diffusion = hop_rate * spacing**2 / 4.0
deposition = 8.0 * diffusion * (theta - theta_eq) / terrace_width**2
# centre value of the strip profile from a finite-difference solution
points = 199
h = 1.0 / (points + 1)
lap = (np.diag(-2.0 * np.ones(points)) + np.diag(np.ones(points - 1), 1)
       + np.diag(np.ones(points - 1), -1)) / h**2
profile = np.linalg.solve(lap, -np.ones(points))
assert abs(profile[points // 2] - 1.0 / 8.0) < 1e-8

# ---------- neglected effect: atomic discreteness of the edge ----------
# Only one most compact shape is counted per size. Summing over all low-energy
# shapes gives about 2.8 times the continuum rate, so the net effect is a gain.
steps = [(1, 0), (1, -1), (0, -1), (-1, 0), (-1, 1), (0, 1)]
sites = [(0, 0)]
ring = 1
while len(sites) < len(n):
    x, y = -ring, ring
    for dx, dy in steps:
        for _ in range(ring):
            x, y = x + dx, y + dy
            sites.append((x, y))
    ring += 1
occupied, bonds, missing = set(), 0, []
for count, (x, y) in enumerate(sites[:len(n)], start=1):
    bonds += sum((x + dx, y + dy) in occupied for dx, dy in steps)
    occupied.add((x, y))
    missing.append(3 * count - bonds)
missing = np.array(missing, dtype=float)
# known minimum number of missing bonds on the triangular lattice
assert np.array_equal(missing, np.ceil(np.sqrt(12.0 * n - 3.0) - 1e-9))
g_lattice = (missing * bond - n * dmu) / kT
flux_lattice, _ = steady_state(g_lattice, np.sqrt(n))
lattice_ratio = flux_lattice / flux_cont
lattice_top = int(n[np.argmax(g_lattice)])
assert lattice_ratio < 0.5

# ---------- neglected effect: kink entropy of the edge ----------
# The recursion counts some edges twice: a down step followed at once by an up step
# repeats a straight segment. Counting each edge once lowers the edge energy
# by 3.36 % and raises the rate by a factor of 7.8.
w = np.exp(-bond / kT)
edge_free = 2.0 * kT * np.log(-1.0 + np.sqrt(1.0 + 1.0 / w))
path_ratio = 2.0 * w
for _ in range(500):
    path_ratio = 2.0 * w + w / path_ratio
assert abs(-2.0 * kT * np.log(path_ratio) / edge_free - 1.0) < 1e-10
edge_drop = 1.0 - edge_free / bond
entropy_gain = np.exp(g_star / kT * (1.0 - (edge_free / bond)**2))
barrier_shift = g_star / kT * (1.1**2 - 1.0)

# ---------- output ----------
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"atomic spacing: {spacing:.2f} nm")
print(f"area per atom: {site_area:.5f} nm^2")
print(f"edge energy: {edge_energy:.2f} eV/nm")
print(f"edge energy per edge atom (= bond): {bond:.4f} eV")
print(f"driving force: {dmu:.3f} eV per atom")
print(f"driving force over kT: {dmu / kT:.3f}")
print(f"supersaturation ratio: {np.exp(dmu / kT):.2f}")
print(f"hexagon perimeter/sqrt(area): {shape_factor(6):.4f}")
print(f"beta: {beta:.4f} eV")
print(f"critical size n*: {n_star:.2f} atoms")
print(f"barrier G*: {g_star:.3f} eV")
print(f"barrier G*/kT: {g_star / kT:.2f}")
print(f"Zeldovich factor, formula: {z_formula:.5f}")
print(f"Zeldovich factor, master eq., f~sqrt(n): {z_kinetic[0.5]:.5f}")
print(f"relative difference: {z_kinetic[0.5] / z_formula - 1:.1e}")
print(f"Zeldovich factor, master eq., constant f: {z_kinetic[0.0]:.5f}")
print(f"Zeldovich factor, master eq., f~n: {z_kinetic[1.0]:.5f}")
print(f"leading correction kT/(2G*): {kT / (2 * g_star):.4f}")
print(f"half-width of zone within kT of top: {half_width:.2f} atoms")
print(f"steady/equilibrium density half an atom above top: {half_value:.4f}")
print(f"factor of pi for p=1/2: {pi_factor[0.5]:.3f}")
print(f"factor of pi for p=2/3: {pi_factor[2.0 / 3.0]:.3f}")
print(f"weak barrier test: G*/kT = {weak_top:.1f}, n* = {weak_n:.0f}")
print(f"weak barrier, true Z / formula: {weak_ratio:.3f}")
print(f"weak barrier, lower-limit factor: {cut:.3f}")
print(f"hop barrier: {hop_barrier:.2f} eV")
print(f"attempt rate: {attempt_rate:.1e} 1/s")
print(f"hop rate: {hop_rate:.2e} 1/s")
print(f"equilibrium adatom coverage: {theta_eq:.2e}")
print(f"adatom coverage: {theta:.2e}")
print(f"edge sites of critical nucleus: {edge_sites:.2f}")
print(f"attachment rate f*: {f_star:.2e} 1/s")
print(f"exp(-G*/kT): {np.exp(-g_star / kT):.2e}")
print(f"nucleation rate per site: {rate_site:.2e} 1/s")
print(f"nucleation rate: {rate_um2:.2f} per um^2 per s")
print(f"adatom diffusion coefficient: {diffusion:.2e} nm^2/s")
print(f"terrace width: {terrace_width:.0f} nm")
print(f"deposition rate needed: {deposition:.3f} layers/s")
print(f"nuclei per um^2 per layer time, centre rate without depletion: {rate_um2 / deposition:.2f}")
print(f"lattice edge: size of highest work: {lattice_top} atoms")
print(f"lattice edge: highest work: {g_lattice.max() * kT:.3f} eV")
print(f"lattice edge, one shape per size: rate / continuum rate: {lattice_ratio:.3f}")
print(f"kink entropy, some edges counted twice: edge energy lowered by {100 * edge_drop:.2f} %")
print(f"kink entropy, some edges counted twice: rate raised by factor {entropy_gain:.2f}")
print(f"edge energy +10% at fixed driving force: barrier raised by {barrier_shift:.2f} kT")
print("success")
```

Output:

```
temperature: 650 K
thermal energy kT: 0.05601 eV
atomic spacing: 0.25 nm
area per atom: 0.05413 nm^2
edge energy: 1.10 eV/nm
edge energy per edge atom (= bond): 0.2750 eV
driving force: 0.130 eV per atom
driving force over kT: 2.321
supersaturation ratio: 10.18
hexagon perimeter/sqrt(area): 3.7224
beta: 0.9526 eV
critical size n*: 13.42 atoms
barrier G*: 1.745 eV
barrier G*/kT: 31.16
Zeldovich factor, formula: 0.11729
Zeldovich factor, master eq., f~sqrt(n): 0.11729
relative difference: 7.6e-13
Zeldovich factor, master eq., constant f: 0.11729
Zeldovich factor, master eq., f~n: 0.11535
leading correction kT/(2G*): 0.0160
half-width of zone within kT of top: 4.81 atoms
steady/equilibrium density half an atom above top: 0.4999
factor of pi for p=1/2: 4.000
factor of pi for p=2/3: 6.000
weak barrier test: G*/kT = 2.0, n* = 4
weak barrier, true Z / formula: 1.109
weak barrier, lower-limit factor: 0.902
hop barrier: 0.15 eV
attempt rate: 1.0e+13 1/s
hop rate: 6.87e+11 1/s
equilibrium adatom coverage: 4.01e-07
adatom coverage: 4.09e-06
edge sites of critical nucleus: 12.69
attachment rate f*: 1.19e+07 1/s
exp(-G*/kT): 2.94e-14
nucleation rate per site: 4.10e-08 1/s
nucleation rate: 0.76 per um^2 per s
adatom diffusion coefficient: 1.07e+10 nm^2/s
terrace width: 1000 nm
deposition rate needed: 0.316 layers/s
nuclei per um^2 per layer time, centre rate without depletion: 2.39
lattice edge: size of highest work: 17 atoms
lattice edge: highest work: 1.915 eV
lattice edge, one shape per size: rate / continuum rate: 0.109
kink entropy, some edges counted twice: edge energy lowered by 3.49 %
kink entropy, some edges counted twice: rate raised by factor 8.49
edge energy +10% at fixed driving force: barrier raised by 6.54 kT
success
```
